# Free and clamped pyroelectric coefficients of a wurtzite crystal: test program

```python
"""
Result under test, for a wurtzite crystal at zero field:
    p_free = p_clamped + 2*e31*alpha_a + e33*alpha_c
p       : charge through the basal face per kelvin and per ORIGINAL area
e31,e33 : proper piezoelectric constants (charge per original area per strain)
alpha_a, alpha_c : in-plane and axial linear expansion coefficients
The left side comes from free-energy minimization of a four-atom wurtzite
cell at zero stress; the ingredients of the right side come from separate
minimizations at held strain or held temperature.
Model units: eV, angstrom, kelvin, elementary charge.
"""
import numpy as np
from scipy.constants import e as QE, k as KB_SI, epsilon_0 as EPS0

KB = KB_SI / QE                    # eV/K
TO_C_M2 = QE * 1e20                # e/A^2 -> C/m^2
TO_GPA = QE * 1e30 / 1e9           # eV/A^3 -> GPa

# ---------------- model crystal: round parameters ----------------
T0 = 300.0
ION_CHARGE = 2.7                   # cation +, anion -
K_STRETCH, K_BEND = 12.0, 1.0      # eV/A^2
L0 = 1.95                          # A, length in the bending term
REST_AXIAL, REST_BASAL = 1.97, 1.95
SOFT_AXIAL, SOFT_BASAL = 2.5, 3.5  # -dln(frequency)/dln(bond length)
PHONON = 0.060                     # eV, vibrational quantum at rest length
MODES = 1.5                        # 12 modes shared by 8 bonds

a_cell = L0 * np.sqrt(8 / 3)
c_cell = a_cell * np.sqrt(8 / 3)
# atoms: 0,1 cations; 2,3 anions. Bonds run from cation to anion.
bonds, cation, anion = [], [], []
for site, sign in ((0, 1.0), (1, -1.0)):
    bonds.append([0.0, 0.0, 0.375 * c_cell])
    cation.append(site)
    anion.append(2 + site)
    for angle in np.radians([90, 210, 330]):
        r = sign * a_cell / np.sqrt(3)
        bonds.append([r * np.cos(angle), r * np.sin(angle), -0.125 * c_cell])
        cation.append(site)
        anion.append(3 - site)
bonds = np.array(bonds)
cation, anion = np.array(cation), np.array(anion)
axial = np.array([True, False, False, False] * 2)
rest = np.where(axial, REST_AXIAL, REST_BASAL)
soft = np.where(axial, SOFT_AXIAL, SOFT_BASAL)
# every pair of bonds sharing a cation, and every pair sharing an anion
pairs = [(i, j) for ends in (cation, anion) for i in range(8)
         for j in range(i + 1, 8) if ends[i] == ends[j]]
first, second = np.array(pairs).T
assert len(pairs) == 24


def geometry(x):
    """x: three normal strains, then shifts of atoms 1,2,3 before strain."""
    shift = np.vstack([np.zeros(3), x[3:].reshape(3, 3)])
    inner = bonds + shift[anion] - shift[cation]
    return shift, inner, (1 + x[:3]) * inner


def free_energy(x, T, field):
    shift, _, b = geometry(x)
    length = np.sqrt((b * b).sum(1))
    y = PHONON * (length / rest) ** (-soft) / (2 * KB * T)
    dots = (b[first] * b[second]).sum(1)
    total = np.sum(0.5 * K_STRETCH * (length - rest) ** 2)
    total += np.sum(MODES * KB * T * np.log(2 * np.sinh(y)))
    total += np.sum(0.5 * K_BEND / L0**2 * (dots + L0**2 / 3) ** 2)
    dipole = ION_CHARGE * (shift[1, 2] - shift[2, 2] - shift[3, 2])
    return total - field * dipole


def gradient(x, T, field):
    _, inner, b = geometry(x)
    length = np.sqrt((b * b).sum(1))
    quantum = PHONON * (length / rest) ** (-soft)
    slope = K_STRETCH * (length - rest)
    slope = slope - (MODES * soft / length * quantum / 2
                     / np.tanh(quantum / (2 * KB * T)))
    pull = (slope / length)[:, None] * b
    dots = (b[first] * b[second]).sum(1)
    bend = (K_BEND / L0**2 * (dots + L0**2 / 3))[:, None]
    np.add.at(pull, first, bend * b[second])
    np.add.at(pull, second, bend * b[first])
    on_atoms = np.zeros((4, 3), dtype=pull.dtype)
    np.add.at(on_atoms, anion, pull * (1 + x[:3]))
    np.add.at(on_atoms, cation, -pull * (1 + x[:3]))
    on_atoms[1, 2] -= field * ION_CHARGE
    on_atoms[2:, 2] += field * ION_CHARGE
    return np.concatenate([(pull * inner).sum(0), on_atoms[1:].ravel()])


def relax(T, field=0.0, held=None):
    """Minimize over everything except the strains listed in held."""
    held = held or {}
    x = np.zeros(12)
    for index, value in held.items():
        x[index] = value
    free = [i for i in range(12) if i not in held]
    for _ in range(40):
        hessian = np.zeros((len(free), len(free)))
        for col, i in enumerate(free):
            xc = x.astype(complex)
            xc[i] += 1e-30j
            hessian[:, col] = gradient(xc, T, field).imag[free] / 1e-30
        step = np.linalg.solve(hessian, gradient(x, T, field)[free])
        x[free] -= step
        if np.max(np.abs(step)) < 1e-11:
            assert np.linalg.eigvalsh(hessian).min() > 0
            return x
    raise RuntimeError("no convergence")


def entropy(x, T):
    _, _, b = geometry(x)
    length = np.sqrt((b * b).sum(1))
    y = PHONON * (length / rest) ** (-soft) / (2 * KB * T)
    return np.sum(MODES * KB * (y / np.tanh(y) - np.log(2 * np.sinh(y))))


# gradient against finite differences of the free energy
rng = np.random.default_rng(1)
x_test = 0.01 * rng.standard_normal(12)
for i in range(12):
    d = np.zeros(12)
    d[i] = 1e-5
    numeric = (free_energy(x_test + d, T0, 0.01)
               - free_energy(x_test - d, T0, 0.01)) / 2e-5
    assert abs(numeric - gradient(x_test, T0, 0.01)[i]) < 1e-6

# take the stress-free crystal at T0 as the reference state
x_eq = relax(T0)
bonds = geometry(x_eq)[2]
a_cell *= 1 + x_eq[0]
c_cell *= 1 + x_eq[2]
assert np.max(np.abs(relax(T0))) < 1e-10
volume = np.sqrt(3) / 2 * a_cell**2 * c_cell
u_cell = bonds[0, 2] / c_cell
P0 = -2 * ION_CHARGE * (u_cell - 0.375) * c_cell / volume


def charge(x):
    """Charge per original basal area."""
    s = geometry(x)[0]
    return P0 + ION_CHARGE * (s[1, 2] - s[2, 2] - s[3, 2]) / volume


def polarization(x):
    """Dipole per current volume."""
    return charge(x) / ((1 + x[0]) * (1 + x[1]))


def central(function, state, h):
    return (function(state(h)) - function(state(-h))) / (2 * h)


DT, DS, DE = 0.5, 1e-5, 1e-4
CLAMP = {0: 0.0, 1: 0.0, 2: 0.0}


def heated(h):
    return relax(T0 + h)


def heated_clamped(h):
    return relax(T0 + h, held=CLAMP)


def strained(axis):
    return lambda h: relax(T0, held={**CLAMP, axis: h})


alpha = central(lambda x: x[:3], heated, DT)
p_direct = central(charge, heated, DT)
p_clamped = central(charge, heated_clamped, DT)
e31, e32, e33 = [central(charge, strained(i), DS) for i in range(3)]
p_formula = p_clamped + 2 * e31 * alpha[0] + e33 * alpha[2]
scale = max(abs(p_clamped), abs(2 * e31 * alpha[0]), abs(e33 * alpha[2]))
TOL = 1e-4 * scale                 # finite steps in T give about 1e-6

# sixfold symmetry, then the main result; one in-plane term is not enough
assert abs(e31 - e32) < 1e-6 * abs(e31)
assert abs(alpha[0] - alpha[1]) < 1e-6 * abs(alpha[0])
assert abs(p_direct - p_formula) < TOL
assert abs(p_direct - (p_formula - e31 * alpha[0])) > 100 * TOL

# the same coefficients from the entropy change in a field
p_entropy = central(lambda x: entropy(x, T0),
                    lambda h: relax(T0, field=h), DE) / volume
p_entropy_cl = central(lambda x: entropy(x, T0),
                       lambda h: relax(T0, field=h, held=CLAMP), DE) / volume
assert abs(p_entropy - p_direct) < TOL
assert abs(p_entropy_cl - p_clamped) < TOL

# polarization per current volume needs the improper constant
e31_imp = central(polarization, strained(0), DS)
e33_imp = central(polarization, strained(2), DS)
dPdT = central(polarization, heated, DT)
assert abs(e31_imp - (e31 - P0)) < 1e-6 * abs(e31)
assert abs(e33_imp - e33) < 1e-6 * abs(e33)
assert abs(dPdT - (p_clamped + 2 * e31_imp * alpha[0]
                   + e33_imp * alpha[2])) < TOL
assert abs(dPdT - p_formula) > 10 * TOL      # mixed conventions fail

# film that follows a substrate in the plane
C33 = central(lambda x: gradient(x, T0, 0.0)[2], strained(2), DS) / volume
C13 = central(lambda x: gradient(x, T0, 0.0)[2], strained(0), DS) / volume


def film_coefficient(p_cl, e_31, e_33, al_a, al_c, al_s, ratio):
    axial_rate = al_c + 2 * ratio * (al_a - al_s)
    return p_cl + 2 * e_31 * al_s + e_33 * axial_rate


alpha_sub = 0.5 * alpha[0]
film_direct = central(charge, lambda h: relax(
    T0 + h, held={0: alpha_sub * h, 1: alpha_sub * h}), DT)
film_formula = film_coefficient(p_clamped, e31, e33, alpha[0], alpha[2],
                                alpha_sub, C13 / C33)
assert abs(film_direct - film_formula) < TOL

# permittivity gained when the axial strain is released
chi_clamped = central(charge, lambda h: relax(T0, field=h, held=CLAMP), DE)
chi_axial = central(charge, lambda h: relax(
    T0, field=h, held={0: 0.0, 1: 0.0}), DE)
gain = chi_axial - chi_clamped
assert abs(gain - e33**2 / C33) < 1e-4 * gain


# growth of the coefficient with temperature follows the heat capacity
def mean_heat_ratio(quantum, T1, T2):
    """Mean oscillator heat capacity from T1 to T2 over its value at T1."""
    def energy(T):
        return quantum / np.expm1(quantum / (KB * T))
    y = quantum / (KB * T1)
    c_start = KB * y**2 * np.exp(y) / np.expm1(y) ** 2
    return (energy(T2) - energy(T1)) / ((T2 - T1) * c_start)


T_HOT = 500.0
growth_direct = (charge(relax(T_HOT)) - P0) / (p_direct * (T_HOT - T0))
growth_model = mean_heat_ratio(PHONON, T0, T_HOT)
assert abs(growth_direct - growth_model) < 0.05   # leading-order law

U = TO_C_M2 * 1e6                  # -> uC/m^2
print("MODEL CRYSTAL (round parameters), T0 = %.0f K" % T0)
print("a, c = %.4f, %.4f A; u = %.5f" % (a_cell, c_cell, u_cell))
print("P3 = %.5f C/m2" % (P0 * TO_C_M2))
print("alpha_a, alpha_c = %.4f, %.4f 1e-6/K" % (alpha[0]*1e6, alpha[2]*1e6))
print("e31, e32 (proper) = %.5f, %.5f C/m2" % (e31*TO_C_M2, e32*TO_C_M2))
print("e33 = %.5f C/m2" % (e33 * TO_C_M2))
print("e31 improper = %.5f C/m2" % (e31_imp * TO_C_M2))
print("C13, C33 = %.1f, %.1f GPa" % (C13 * TO_GPA, C33 * TO_GPA))
print("p clamped = %.5f uC/m2K" % (p_clamped * U))
print("2 e31 alpha_a = %.5f uC/m2K" % (2 * e31 * alpha[0] * U))
print("e33 alpha_c = %.5f uC/m2K" % (e33 * alpha[2] * U))
print("p free, formula = %.5f uC/m2K" % (p_formula * U))
print("p free, direct = %.5f uC/m2K" % (p_direct * U))
print("p free, from entropy = %.5f uC/m2K" % (p_entropy * U))
print("p clamped, from entropy = %.5f uC/m2K" % (p_entropy_cl * U))
print("dP3/dT, direct = %.5f uC/m2K" % (dPdT * U))
print("film, alpha_s = alpha_a/2: direct %.5f uC/m2K" % (film_direct * U))
print("film, formula = %.5f uC/m2K" % (film_formula * U))
print("mean p 300-500 K over p(300 K): direct %.4f" % growth_direct)
print("same ratio from heat capacity: %.4f" % growth_model)

# ---------------- GaN, rough typical constants ----------------
g_e31, g_e33 = -0.5, 0.9           # C/m^2
g_aa, g_ac = 4.0e-6, 3.5e-6        # 1/K
g_pcl = 3.0e-6                     # C/m^2K, round value of plausible size
g_P, g_a = -0.03, 3.19e-10         # C/m^2, m
g_c13, g_c33 = 100e9, 400e9        # Pa
g_epsr, g_donors = 10.0, 1e16      # -, cm^-3
si_alpha = 2.6e-6                  # 1/K, silicon
g_quantum = 0.050                  # eV, rough mean vibrational quantum
dT = T_HOT - T0

t_plane, t_axis = 2 * g_e31 * g_aa, g_e33 * g_ac
g_free = g_pcl + t_plane + t_axis
dQ = g_free * dT                   # C/m^2
sheet = dQ / QE * 1e-4             # cm^-2
g_film = film_coefficient(g_pcl, g_e31, g_e33, g_aa, g_ac,
                          si_alpha, g_c13 / g_c33)
branch = QE / (np.sqrt(3) / 2 * g_a**2)
open_field = dQ / (EPS0 * g_epsr)
print("GaN (rough constants), %.0f to %.0f K" % (T0, T_HOT))
print("e31, e33 = %.2f, %.2f C/m2" % (g_e31, g_e33))
print("alpha_a, alpha_c = %.1f, %.1f 1e-6/K" % (g_aa * 1e6, g_ac * 1e6))
print("p clamped = %.2f uC/m2K" % (g_pcl * 1e6))
print("in-plane term = %.2f uC/m2K" % (t_plane * 1e6))
print("axial term = %.2f uC/m2K" % (t_axis * 1e6))
print("p free = %.2f uC/m2K" % (g_free * 1e6))
print("charge = %.4f uC/cm2 = %.2e e/cm2" % (dQ * 100, sheet))
print("Si alpha = %.1f 1e-6/K; C13, C33 = %.0f, %.0f GPa"
      % (si_alpha * 1e6, g_c13 / 1e9, g_c33 / 1e9))
print("p of film on Si = %.2f uC/m2K" % (g_film * 1e6))
print("film charge = %.4f uC/cm2" % (g_film * dT * 100))
print("P3 = %.2f C/m2; 2 alpha_a P3 = %.2f uC/m2K"
      % (g_P, 2 * g_aa * g_P * 1e6))
print("a = %.2f A; branch step of P3 = %.2f C/m2" % (g_a * 1e10, branch))
print("2 alpha_a * branch step = %.1f uC/m2K" % (2 * g_aa * branch * 1e6))
print("vibrational quantum = %.0f meV; mean growth factor = %.3f"
      % (g_quantum * 1e3, mean_heat_ratio(g_quantum, T0, T_HOT)))
print("relative permittivity = %.0f; open-circuit field = %.4f MV/cm"
      % (g_epsr, open_field / 1e8))
print("e33^2/(C33 eps) = %.4f" % (g_e33**2 / (g_c33 * EPS0 * g_epsr)))
print("donors %.0e cm-3 screen it within %.0f nm"
      % (g_donors, sheet / g_donors * 1e7))
print("0.1 C/m2 change of e31 shifts p free by %.2f uC/m2K"
      % (2 * 0.1 * g_aa * 1e6))
print("all good")
```

Printed output:

```
MODEL CRYSTAL (round parameters), T0 = 300 K
a, c = 3.1973, 5.2476 A; u = 0.37627
P3 = -0.01240 C/m2
alpha_a, alpha_c = 5.6820, 4.5876 1e-6/K
e31, e32 (proper) = -0.61225, -0.61225 C/m2
e33 = 1.23293 C/m2
e31 improper = -0.59985 C/m2
C13, C33 = 63.7, 351.3 GPa
p clamped = 3.84726 uC/m2K
2 e31 alpha_a = -6.95764 uC/m2K
e33 alpha_c = 5.65617 uC/m2K
p free, formula = 2.54579 uC/m2K
p free, direct = 2.54579 uC/m2K
p free, from entropy = 2.54579 uC/m2K
p clamped, from entropy = 3.84726 uC/m2K
dP3/dT, direct = 2.68669 uC/m2K
film, alpha_s = alpha_a/2: direct 7.29426 uC/m2K
film, formula = 7.29426 uC/m2K
mean p 300-500 K over p(300 K): direct 1.1801
same ratio from heat capacity: 1.1868
GaN (rough constants), 300 to 500 K
e31, e33 = -0.50, 0.90 C/m2
alpha_a, alpha_c = 4.0, 3.5 1e-6/K
p clamped = 3.00 uC/m2K
in-plane term = -4.00 uC/m2K
axial term = 3.15 uC/m2K
p free = 2.15 uC/m2K
charge = 0.0430 uC/cm2 = 2.68e+11 e/cm2
Si alpha = 2.6 1e-6/K; C13, C33 = 100, 400 GPa
p of film on Si = 4.18 uC/m2K
film charge = 0.0836 uC/cm2
P3 = -0.03 C/m2; 2 alpha_a P3 = -0.24 uC/m2K
a = 3.19 A; branch step of P3 = 1.82 C/m2
2 alpha_a * branch step = 14.5 uC/m2K
vibrational quantum = 50 meV; mean growth factor = 1.128
relative permittivity = 10; open-circuit field = 0.0486 MV/cm
e33^2/(C33 eps) = 0.0229
donors 1e+16 cm-3 screen it within 268 nm
0.1 C/m2 change of e31 shifts p free by 0.80 uC/m2K
all good
```
